\section*{Thermal radiative lifetime of two-dimensional excitons with a light cone}

\section*{Problem}

A quantum well holds excitons of in-plane momentum $Q$ and energy $E(Q)=E_0+Q^2/2M$. The bright exciton is a degenerate pair with two orthogonal in-plane dipoles of equal strength. The well is much thinner than the wavelength and lies in a uniform medium of refractive index $n$. Scattering is fast enough to keep the excitons in a Boltzmann distribution at temperature $T$, and emission of light is the sole loss. Atomic units are used ($\hbar=e=m_e=1$), with Gaussian fields; $c$ is the speed of light in vacuum and $k$ is Boltzmann's constant.

\begin{enumerate}
\item Which excitons can emit, and at what rate does each decay?
\item Find the decay rate of the whole population at any temperature.
\item How does the lifetime depend on temperature when thermal momenta are far outside the emitting region, and when they are far inside it?
\item Evaluate the lifetime for a 10 nm GaAs well between 5 and 40 K, and judge what the model leaves out.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item The well breaks translation symmetry along its normal alone, so the photon must take over the in-plane momentum $Q$. Resolve the dipole along $Q$ and perpendicular to it.
\item Fast scattering makes the population decay as one. Decide whether this calls for an average of rates or of lifetimes. Then use the cosine of the emission angle as integration variable.
\item Compare the area of the emitting disc in momentum space with the area that the thermal distribution fills.
\end{enumerate}

\section*{Solution}

\subsection*{1. The light cone and the rate of each state}

A photon in the medium has frequency $\omega=c\sqrt{Q^2+k_z^2}/n$. Energy conservation, $\omega=E_0$, gives
\begin{equation}
k_z^2=Q_0^2-Q^2,\qquad Q_0=\frac{nE_0}{c}.
\end{equation}
A propagating photon needs real $k_z$, hence $Q<Q_0$. The kinetic energy has been dropped from the photon energy. Inside the cone it is at most
\begin{equation}
E_c=\frac{Q_0^2}{2M},
\end{equation}
so this is justified when $E_c\ll E_0$.

In a well of area $A$ the exciton is a coherent superposition of electron--hole pairs, and its dipole matrix element is $\sqrt A\,p$ with $p=r_{cv}\,|\varphi(0)|$. Here $r_{cv}$ is the interband dipole length and $\varphi(0)$ the relative wave function at zero electron--hole distance. A photon mode in a volume $V=AL$ has a mean square vacuum field $2\pi\omega/(n^2V)$. Let $f$ be the squared projection of the photon polarization on the dipole direction. The golden rule, with $\sum_{k_z}\to(L/2\pi)\int dk_z$, gives
\begin{align}
\gamma&=2\pi\,\frac{L}{2\pi}\int dk_z\,\frac{2\pi\omega}{n^2AL}\,A\,p^2f\,\delta(E_0-\omega)\nonumber\\
&=\frac{2\pi E_0p^2f}{n^2}\;2\left|\frac{d\omega}{dk_z}\right|^{-1}.
\end{align}
The factor 2 counts emission to both sides. With $u=\cos\theta=k_z/Q_0$ one has $d\omega/dk_z=(c/n)u$, so
\begin{equation}
\gamma=\gamma_0\frac{f}{u},\qquad \gamma_0=\frac{4\pi E_0p^2}{nc}.
\end{equation}

A dipole perpendicular to $Q$ (transverse, T) lies along the polarization of the photon with its field in the plane, so $f=1$. A dipole along $Q$ (longitudinal, L) couples to the other photon, whose polarization is tilted out of the plane by $\theta$, so $f=u^2$. Therefore
\begin{equation}
\gamma_T=\frac{\gamma_0}{u},\qquad \gamma_L=\gamma_0u .
\label{eq:branches}
\end{equation}
Both equal $\gamma_0=1/\tau_0$ at $Q=0$. If the bright states are labelled instead by circular polarization, the sum of the two rates is the same, because the pair has equal dipole strength in every in-plane direction.

The divergence of $\gamma_T$ at the cone edge is a limit of the golden rule. A decay rate $\gamma_0/u$ blurs $E_0$ by the fraction $\gamma_0/(uE_0)$, and so blurs $k_z^2/Q_0^2=u^2$ by a similar amount. The rule fails when the two are comparable, at $u\approx(\gamma_0/E_0)^{1/3}$. This zone is small, and the divergence will prove integrable.

\subsection*{2. The thermal average}

Let $N_i=w_iN$ be the number of excitons in state $i$, with fixed thermal weights $w_i$. Then
\begin{equation}
\frac{dN}{dt}=-\sum_i\gamma_iN_i=-N\sum_iw_i\gamma_i .
\end{equation}
The rates are averaged, and the effective lifetime is the inverse of that average. An average of $1/\gamma_i$ would be infinite, since the states outside the cone do not emit.

For one branch, the number of states weighted by Boltzmann factors is
\begin{equation}
\frac{A}{2\pi}\int_0^\infty Q\,dQ\,e^{-Q^2/2MkT}=\frac{A\,MkT}{2\pi}.
\end{equation}
The mean rate of branch $b$ is thus
\begin{equation}
\langle\gamma_b\rangle=\frac{1}{MkT}\int_0^{Q_0}Q\,dQ\,e^{-Q^2/2MkT}\gamma_b(Q).
\end{equation}
Now put $Q^2=Q_0^2(1-u^2)$, so that $Q\,dQ=-Q_0^2u\,du$; the minus sign reverses the limits. With $x=E_c/kT$ one has $Q_0^2/MkT=2x$, and
\begin{equation}
\langle\gamma_b\rangle=2x\int_0^1u\,\gamma_b\,e^{-x(1-u^2)}du .
\label{eq:avg}
\end{equation}
The factor $u$ cancels the divergence of $\gamma_T$. Define
\begin{equation}
S(x)=\int_0^1e^{-x(1-u^2)}du=\frac{D(\sqrt x)}{\sqrt x},\qquad D(z)=e^{-z^2}\int_0^ze^{t^2}dt,
\end{equation}
where $t=\sqrt x\,u$ and $D$ is the Dawson function. The transverse average is $\langle\gamma_T\rangle=2x\gamma_0S$. The longitudinal one follows by parts:
\begin{align}
\frac{\langle\gamma_L\rangle}{\gamma_0}&=2xe^{-x}\int_0^1u\left(u\,e^{xu^2}\right)du\nonumber\\
&=2xe^{-x}\left[\frac{e^x}{2x}-\frac1{2x}\int_0^1e^{xu^2}du\right]=1-S .
\end{align}
The two branches are equally populated, so
\begin{equation}
\frac{\tau_0}{\tau}=\frac{\langle\gamma_T\rangle+\langle\gamma_L\rangle}{2\gamma_0}=xS(x)+\frac{1-S(x)}2 .
\label{eq:exact}
\end{equation}

\subsection*{3. The two limits}

\textbf{Hot excitons, $kT\gg E_c$.} The Dawson function obeys $D'=1-2zD$ with $D(0)=0$. Matching powers of $z$ gives $D=z-\tfrac23z^3+\tfrac4{15}z^5-\tfrac8{105}z^7+\dots$, hence
\begin{equation}
S=1-\frac{2x}3+\frac{4x^2}{15}-\frac{8x^3}{105}+\dots
\end{equation}
Inserting this in (\ref{eq:exact}),
\begin{align}
\frac{\tau_0}{\tau}&=\left(x-\frac{2x^2}3+\frac{4x^3}{15}\right)+\left(\frac x3-\frac{2x^2}{15}+\frac{4x^3}{105}\right)+\dots\nonumber\\
&=\frac{4x}3\left(1-\frac{3x}5+\frac{8x^2}{35}+\dots\right).
\end{align}
The inverse of the bracket is $1+\tfrac35x+(\tfrac9{25}-\tfrac8{35})x^2+\dots$, and the last coefficient is $\tfrac{23}{175}$. Therefore
\begin{equation}
\boxed{\;\tau=\tau_0\left[\frac34\,\frac{kT}{E_c}+\frac9{20}+\frac{69}{700}\,\frac{E_c}{kT}+\dots\right]\;}
\label{eq:linear}
\end{equation}

The lifetime grows linearly, with a constant offset. The fraction of excitons inside the cone is $1-e^{-x}\approx x$: the emitting disc has the fixed area $\pi Q_0^2$, while the occupied area grows as $MkT$. This growth in proportion to $T$ belongs to a parabolic band in two dimensions. The factor $\tfrac34$ is the inverse of the mean rate inside a uniformly filled cone, $\tfrac12(2+\tfrac23)\gamma_0=\tfrac43\gamma_0$.

\textbf{Cold excitons, $kT\ll E_c$.} For large $z$ the derivative $D'$ is small, so $D\approx1/2z$ and $S\approx1/2x$. Equation (\ref{eq:exact}) then gives $\tau_0/\tau\to\tfrac12+\tfrac12=1$. All excitons sit near $Q=0$ and decay with $\tau_0$. The limit is reached from below: the lifetime has a shallow minimum of $0.97\,\tau_0$ near $kT\approx0.28\,E_c$.

\subsection*{4. A GaAs quantum well}

The inputs are rough typical values: $E_0=1.55$ eV, $n=3.5$, $M=0.25$ electron masses, and a relative wave function $\varphi(r)=\sqrt{2/\pi}\,e^{-r/a}/a$ with $a=12$ nm. The interband dipole comes from the Kane energy $E_P=2P^2=25$ eV, where $P$ is the interband momentum matrix element. With $r_{cv}=P/E_0$,
\begin{equation}
r_{cv}=\sqrt{\frac{E_P}{2E_0^2}}=0.630\ \mathrm{nm},\qquad
p^2=\frac{2r_{cv}^2}{\pi a^2}=\frac{2(0.630)^2}{\pi(12)^2}=0.00175 .
\end{equation}
Since $c=137.0$ in atomic units,
\begin{equation}
\hbar\gamma_0=\frac{4\pi(1.55\ \mathrm{eV})(0.00175)}{3.5\times137.0}=71\ \mu\mathrm{eV},\qquad \tau_0=9.2\ \mathrm{ps}.
\end{equation}
The cone edge is $Q_0=0.0275\ \mathrm{nm}^{-1}$ and $E_c=115\ \mu$eV, which is indeed far below $E_0$. The crossover temperature $E_c/k$ is 1.3 K. At 20 K, $kT=1.723$ meV, and (\ref{eq:linear}) gives
\begin{equation}
\tau\approx9.247\left[\frac34\,\frac{1.723}{0.1152}+0.45\right]\mathrm{ps}=(104+4)\ \mathrm{ps}=108\ \mathrm{ps}.
\end{equation}

\begin{center}
\begin{tabular}{rrrr}
$T$ (K) & in cone (\%) & $\tau$, Eq.~(\ref{eq:exact}) (ps) & first term of (\ref{eq:linear}) (ps)\\
5 & 23.5 & 30.3 & 25.9\\
10 & 12.5 & 56.2 & 51.9\\
20 & 6.5 & 108.0 & 103.8\\
40 & 3.3 & 211.7 & 207.5
\end{tabular}
\end{center}

The slope is 5.2 ps/K. Strict proportionality to $T$ holds within 5\% of the lifetime above about 16 K; below that the offset matters. The local exponent $d\ln\tau/d\ln T$ is 0.38 at 1 K and 0.96 at 20 K.

\textbf{The model and a real well.} A zero-momentum lifetime near 10 ps is of the rough size expected for such wells, but the thermal lifetime carries larger uncertainties. Two large corrections, dark excitons and slow scattering, are worked out in the variations. The other estimates below hold at 20 K, with all else fixed.
\begin{itemize}
\item \emph{Mass.} Since $\tau$ is nearly proportional to $M$, a mass of 0.18 instead of 0.25 lowers 108 ps to 79 ps.
\item \emph{Dipole.} Every lifetime scales as $1/(E_P|\varphi(0)|^2)$, that is as $a^2/E_P$. Solving the exciton with reduced mass 0.049, dielectric constant $n^2$ and infinite barriers gives $\tau_0\approx9.3$ ps for a width of 10 nm. A width of 13 nm, which mimics leakage into finite barriers, gives 10.8 ps, about 17\% more.
\item \emph{Ionisation.} With two spin states for each carrier and four for the exciton, Boltzmann statistics give the unbound fraction $y$ from $y^2/(1-y)=(\mu kT/2\pi\rho)\,e^{-B/kT}$, where $\rho$ is the total pair density, $B$ the binding energy and $\mu$ the reduced mass. For $\rho=10^{10}\ \mathrm{cm^{-2}}$, $B=9$ meV and $\mu=0.049$ (electron mass 0.067, hole mass 0.183), equilibrium leaves 9\% of the pairs unbound. If these do not emit, the instantaneous lifetime rises by a factor 1.10. The four exciton states include the dark pair of Variation 1; counting the bright pair alone doubles the right-hand side and gives 13\% and a factor 1.15. The unbound share reaches 40\% at 40 K, so the linear law of the total population is already lost there.
\item \emph{Surface.} An air surface 100 nm from the well changes the lifetime by a factor 1.08 through the reflected field. The factor oscillates with distance: it is 0.89 at 20 nm and 1.20 at 75 nm.
\item \emph{Exchange.} Outside the cone, $k_z$ becomes $i\kappa$ with $\kappa^2=Q^2-Q_0^2$. The complex shift $-i\gamma_L/2$ then turns into an upward energy shift $\gamma_0\kappa/2Q_0$ of the L branch. The T branch shifts down by $\gamma_0Q_0/2\kappa$, a smaller effect. Together the shifts remove some dark population and multiply the lifetime by 0.97 for a sheet of zero width, or by 0.98 once the 10 nm width of the well weakens them.
\item \emph{Cone edge.} The zone where the golden rule fails supplies about 3\% of the emission.
\end{itemize}
Interface disorder can trap excitons, which then have no definite $Q$. The trapped share depends on the density of traps as well as on their depth. For dilute excitons in equilibrium with traps 1 meV deep, each with one level per spin state, about 17\% are trapped at 20 K if there are $10^{10}$ traps per $\mathrm{cm^2}$, and about two thirds if there are $10^{11}$. The share is larger at lower temperature. All entries in the table therefore describe an ideally smooth well. Nonradiative loss is left out and would shorten the lifetime.

\section*{Variation 1: a dark pair of excitons}

\emph{Two further excitons, with no dipole and the same mass, lie an energy $\delta$ below the bright pair. Spin flips are fast compared with decay. What happens to the lifetime?}

The bright emission is unchanged for a given bright population, but the population is now shared. The ratio of total to bright partition functions multiplies the lifetime:
\begin{equation}
\tau'=\tau\left(1+e^{\delta/kT}\right).
\end{equation}
For $kT\gg\delta$ and $kT\gg E_c$, the expansion $e^{\delta/kT}\approx1+\delta/kT$ gives
\begin{equation}
\tau'\approx\tau_0\left[\frac32\,\frac{kT}{E_c}+\frac34\,\frac{\delta}{E_c}+\frac9{10}\right].
\end{equation}
The growth stays linear with twice the slope. For a rough $\delta=0.1$ meV at 20 K the factor is 2.06, and 108 ps becomes 222 ps. If spin flips are slower than the decay, the emission has a fast part from the bright pair and a slow tail fed by the dark pair, and this factor does not apply.

\section*{Variation 2: scattering at a finite rate}

\emph{Let each state lose excitons to scattering at a rate $s$, and let them be returned with the thermal weights $w_i$. How much slower is the decay when $kT\gg E_c$?}

The populations obey $\dot N_i=-\gamma_iN_i-s(N_i-w_iN)$. At late times all decay as $e^{-\lambda t}$, so $N_i=s\,w_iN/(s+\gamma_i-\lambda)$. Summing over $i$ and using $\sum_iw_i=1$,
\begin{equation}
\sum_iw_i\,\frac{\gamma_i-\lambda}{s+\gamma_i-\lambda}=0 .
\end{equation}
For small $x$ nearly all the weight lies outside the cone, where $\gamma_i=0$; those states contribute $-\lambda/s$ to leading order. The states inside have total weight of order $x$, and $\lambda$ may be dropped in their terms. Hence
\begin{equation}
\lambda\approx\sum_{\rm cone}w_i\,\frac{\gamma_i}{1+\gamma_i/s}.
\end{equation}
Each emission rate is reduced by the time needed to refill the state. With $g=\gamma_0/s$, the rates (\ref{eq:branches}) and the measure in (\ref{eq:avg}) at small $x$,
\begin{align}
\frac{\lambda}{x\gamma_0}&=\int_0^1\frac{u\,du}{u+g}+\int_0^1\frac{u^2du}{1+gu}\nonumber\\
&=1-g\ln\frac{1+g}g+\frac1{2g}-\frac1{g^2}+\frac{\ln(1+g)}{g^3}.
\end{align}
For $g\to0$ the integrals give $1+\tfrac13=\tfrac43$, as before.

Suppose that a homogeneous linewidth of 0.30 meV arises wholly from such scattering, so that $\hbar s=0.30$ meV. Then $g=0.071/0.30=0.24$, and the two integrals are 0.61 and 0.28. The lifetime grows by $1.33/0.89\approx1.5$. Diagonalizing the rate equations at 20 K, without the small-$x$ approximation, gives 1.47. A uniform rate $\gamma_0$ inside the cone would give only the factor $1+g=1.24$. Most of the correction comes from the transverse branch, whose rates $\gamma_0/u$ exceed $\gamma_0$ at every $u<1$: its integral falls from 1 to 0.61, while the longitudinal one falls only from 0.33 to 0.28.

At fixed $s$ the factor does not depend on temperature to leading order, so the law stays linear with a steeper slope. If $s$ rises with temperature, $g$ falls and the factor moves towards 1. For $s$ proportional to $T$, the lifetime then grows more slowly than in proportion to $T$. A much steeper rise of $s$ can even make the lifetime fall over some range of temperature.

\section*{Calculated quantities}
\begin{verbatim}
GaAs quantum well, rough typical inputs
exciton energy E0             1.55 eV
refractive index n            3.5
exciton mass M                0.25 electron masses
electron mass                 0.067 electron masses
exciton radius a              12.0 nm
Kane energy EP                25.0 eV
well width                    10.0 nm
Intermediate values
interband dipole length       0.6297 nm
p squared (atomic units)      0.001753
cone edge Q0                  0.02749 1/nm
cone-edge kinetic energy Ec   115.19 micro-eV
crossover temperature Ec/k    1.337 K
hbar gamma0                   71.18 micro-eV
lifetime at Q=0, tau0         9.247 ps
slope of linear law           5.188 ps/K
constant offset 9 tau0/20     4.161 ps
proportional law within 5% above 15.53 K
local exponent at 1 K         0.377
local exponent at 20 K        0.960
T(K) cone(%) exact(ps) proportional(ps) with offset(ps) ionised(%)
   5  23.459     30.35        25.94          30.10        0.00
  10  12.512     56.17        51.88          56.05        0.51
  20   6.465    107.99       103.77         107.93        9.30
  30   4.358    159.85       155.65         159.81       24.76
  40   3.287    211.73       207.54         211.70       39.59
Neglected effects at 20 K (factors multiply the lifetime)
thermal energy kT             1.723 meV
dark pair lower by            0.10 meV
dark-pair factor              2.060
lifetime with dark pair       222.4 ps
exciton density               1.0e+10 1/cm2
binding energy                9.0 meV
ionisation factor             1.102
Bose gain of cone occupation  1.0140
homogeneous linewidth         0.30 meV
linewidth over kT             0.174
finite-scattering factor      1.474
exchange-shift factor         0.968
surface distance              100 nm
surface-reflection factor     1.085
lifetime if M = 0.18          79.0 ps
light-hole level above by     10.0 meV
light-hole Boltzmann factor   0.0030
rate loss from well width     0.247 %
emission from cone-edge zone  2.69 %
trap depth 1.0 meV equals kT at 11.6 K
\end{verbatim}
